\section*{Fermi level of a strongly compensated crystal from close donor pairs}

An n-type crystal holds $N_D$ donors and $N_A$ acceptors per unit volume, with compensation $K=N_A/N_D$ slightly below 1. Few electrons remain for many donors, and they settle where the binding is strongest. This guide finds how far the Fermi level $\mu$ then lies below the level of an isolated donor. At each \emph{Predict} prompt, stop and write down your answer before reading on.

\subsection*{1. Premises and conventions}

SI units are used, $e>0$ is the elementary charge, and $\varepsilon$ is the relative static dielectric constant. Electron energies are measured from the isolated donor level, so a negative energy means stronger binding. The premises are:

\begin{enumerate}
\item The temperature is zero, and the acceptor levels lie so far below the donor levels that every acceptor holds an electron taken from a donor.
\item Donors are placed independently of one another and uniformly in space.
\item The donor orbital has a radius $a$ much smaller than the separations $r$ that matter. Electron transfer between the two orbitals of a pair and distortion of the orbitals are neglected, and each donor acts on its partner as a point charge: $+e$ when ionized, zero when neutral.
\item All charges outside a given close pair produce the same potential at every donor. This common potential is absorbed into the zero of energy. The premise requires acceptor positions correlated with donor positions, as Section 7 shows.
\item Compensation is strong: $1-K\ll 1$.
\end{enumerate}

Two abbreviations keep the algebra short:
\begin{equation}
A=\frac{e^2}{4\pi\varepsilon_0\varepsilon},\qquad
r_D=\left(\frac{3}{4\pi N_D}\right)^{1/3}.
\label{eq:defs}
\end{equation}
A sphere of radius $r_D$ contains one donor on average. The matching energy is $e_D=A/r_D$.

\subsection*{2. How many electrons remain?}

\textbf{Predict:} what is the concentration of electrons left on donors?

Each donor brings one electron, and each acceptor removes one. Hence
\begin{equation}
n=N_D-N_A=N_D(1-K).
\label{eq:n}
\end{equation}
By premise 5, $n\ll N_D$: most donors are ionized, and the electrons can choose among them.

\subsection*{3. What does a close pair offer?}

Take two donors a distance $r$ apart. Count the energy of their mutual interaction when the pair holds 0, 1 or 2 electrons, one per donor at most.

\textbf{Predict:} which of the three states has a nonzero interaction energy?

With no electron, both donors carry $+e$ and repel each other with energy $A/r$. With one electron, one donor is neutral and the interaction vanishes. With two, both are neutral and it vanishes again:
\begin{equation}
W_0=\frac{A}{r},\qquad W_1=0,\qquad W_2=0.
\end{equation}
The energies for adding the first and the second electron are therefore
\begin{equation}
E_1=W_1-W_0=-\frac{A}{r},\qquad E_2=W_2-W_1=0.
\label{eq:add}
\end{equation}
The first electron gains $A/r$ because it removes the repulsion. The second gains nothing beyond the binding of an isolated donor. If $\mu<0$, a pair thus accepts one electron when $-A/r<\mu$, and no second one.

The point-charge form can be checked for a fixed hydrogen-like orbital with density $e^{-2s/a}/(\pi a^3)$, where $s$ is the distance from its centre. Spherical shells with $s<r$ act on the ionized partner as if concentrated at the centre, while shells with $s>r$ contribute $1/s$. The mean inverse distance is
\begin{equation}
\int_0^r\frac{4s^2e^{-2s/a}}{a^3\,r}\,ds+\int_r^\infty\frac{4s\,e^{-2s/a}}{a^3}\,ds
=\frac1r\left[1-\left(1+\frac ra\right)e^{-2r/a}\right].
\label{eq:cloud}
\end{equation}
For $r\gg a$ the bracket tends to 1, which returns the point-charge value.

\subsection*{4. How many close pairs are there?}

Put $M=N_DV$ donors in a large volume $V$. There are $M(M-1)/2$ distinct pairs. The probability that the second member lies within $r$ of the first is $(4\pi/3)\,r^3/V$, with the boundary of $V$ neglected.

\textbf{Predict:} what concentration of pairs closer than $r$ follows as $V\to\infty$?

Multiply, divide by $V$, and take the limit:
\begin{equation}
P(r)=\lim_{V\to\infty}\frac1V\,\frac{N_DV(N_DV-1)}{2}\,\frac{4\pi}{3}\,\frac{r^3}{V}
=\frac{2\pi}{3}N_D^2r^3.
\label{eq:pairs}
\end{equation}
The factor $\frac12$ in the pair count prevents each pair from being counted once from either end.

\subsection*{5. Fill the pairs}

By \eqref{eq:add}, the energy is lowest when the electrons occupy the pairs of smallest separation, one electron each. Let $R$ be the largest separation among the occupied pairs.

\textbf{Predict:} which condition fixes $R$?

The number of occupied pairs equals the number of electrons, $P(R)=n$. With \eqref{eq:n} and \eqref{eq:pairs},
\begin{equation}
\frac{2\pi}{3}N_D^2R^3=N_D(1-K)
\quad\Longrightarrow\quad
R=\left[\frac{3(1-K)}{2\pi N_D}\right]^{1/3}.
\label{eq:R}
\end{equation}
The definition of $r_D$ gives $3/(2\pi N_D)=2r_D^3$, so that
\begin{equation}
R=r_D\,[2(1-K)]^{1/3}.
\end{equation}
The Fermi level is the energy of the last occupied pair, $\mu=-A/R$:
\begin{equation}
\boxed{\;\mu=-\frac{e_D}{[2(1-K)]^{1/3}},\qquad
e_D=\frac{e^2}{4\pi\varepsilon_0\varepsilon\,r_D}\;}
\label{eq:mu}
\end{equation}
It is negative, as assumed when the second electron was excluded.

\textbf{Predict:} at fixed $N_D$, what happens to $|\mu|$ when $1-K$ falls by a factor of 8?

The limiting separation $R$ halves, so $|\mu|$ doubles.

A second route confirms the result. A pair of binding $w=A/r$ has separation $r=A/w$, so the concentration of pairs bound more strongly than $w$ is $(2\pi/3)N_D^2A^3/w^3$. Its negative derivative is the density of pair levels,
\begin{equation}
g(w)=\frac{2\pi N_D^2A^3}{w^4}.
\end{equation}
Integrating over all bindings deeper than $|\mu|$ recovers the electron concentration:
\begin{equation}
\int_{|\mu|}^{\infty}g(w)\,dw=\frac{2\pi N_D^2A^3}{3|\mu|^3}=N_D(1-K).
\end{equation}
The same density gives the mean binding of the electrons,
\begin{equation}
\langle w\rangle=\frac1n\int_{|\mu|}^{\infty}w\,g(w)\,dw=\frac32\,|\mu|.
\end{equation}

\subsection*{6. Are the pairs separate, and are they wide enough?}

The count treats pairs as disjoint. The mean number of other donors within $R$ of a given donor is
\begin{equation}
x=\frac{4\pi}{3}N_DR^3=2(1-K).
\end{equation}
For independent placement this number follows the Poisson distribution. Among donors with at least one such neighbour, the fraction with two or more is
\begin{equation}
\frac{1-(1+x)e^{-x}}{1-e^{-x}}\simeq\frac x2=1-K
\qquad(x\to0).
\end{equation}
Clusters of three or more therefore become rare as $K\to1$.

\textbf{Predict:} can $K$ approach 1 without limit at fixed $N_D$?

No. As $1-K$ falls, $R$ shrinks towards the orbital radius, and premise 3 is lost. Requiring $R\gg a$ in \eqref{eq:R}, together with strong compensation, leaves the window
\begin{equation}
\frac{2\pi}{3}N_Da^3\ll 1-K\ll1.
\label{eq:window}
\end{equation}

\subsection*{7. Why the background premise matters}

A single charge at distance $r_D$ from a donor shifts its level by $e_D$. Relative to $|\mu|$ this is $[2(1-K)]^{1/3}$, which vanishes as $K\to1$. Larger volumes need separate attention.

Suppose, contrary to premise 4, that acceptors were placed independently of donors. For $K\to1$, the number of charged impurities in a sphere of radius $L$ averages $2(L/r_D)^3$. Poisson statistics give a typical excess of one sign equal to the square root of this number. The corresponding potential energy at the surface is
\begin{equation}
U(L)=\frac AL\sqrt2\left(\frac L{r_D}\right)^{3/2}
=\sqrt2\,e_D\left(\frac L{r_D}\right)^{1/2}.
\end{equation}

\textbf{Predict:} $U$ grows with $L$. What stops the growth?

The electrons can rearrange. The sphere contains $(1-K)(L/r_D)^3$ of them on average, and they can balance the excess once the two numbers are equal:
\begin{equation}
(1-K)\left(\frac L{r_D}\right)^3=\sqrt2\left(\frac L{r_D}\right)^{3/2}
\quad\Longrightarrow\quad
\left(\frac L{r_D}\right)^{1/2}=\left(\frac{\sqrt2}{1-K}\right)^{1/3}.
\end{equation}
Inserting this into $U$ gives
\begin{equation}
U=\frac{2^{2/3}e_D}{(1-K)^{1/3}}=2|\mu|.
\end{equation}
In this estimate the long-range potential follows the same power of $1-K$ as the pair binding, so raising $K$ does not make it unimportant. Equation \eqref{eq:mu} is therefore restricted to crystals in which premise 4 holds. For independently placed donors and acceptors, close pairs alone do not fix the numerical coefficient.

\subsection*{8. Illustration: compensated Si:P,B}

Consider a model of silicon grown from solar-grade feedstock, with phosphorus donors at 10¹⁵ cm$^{-3}$ and boron acceptors at 9.9 × 10¹⁴ cm$^{-3}$. Premises 1 to 4 are imposed on the model, including the correlated positions. The orbital radius is assumed to be $a=$ 2 nm. The compiled static dielectric constant is 11.7 (Ioffe Institute, 300 K), and the model uses this value at zero temperature.

\textbf{Predict:} will $R$ be larger or smaller than $r_D$?

The compensation is $K=$ 0.99, so $2(1-K)$ is below 1 and $R$ must be smaller. The steps give:

\begin{itemize}
\item donor sphere radius: $r_D=$ 62.0 nm;
\item energy scale: $e_D=$ 1.98 meV;
\item largest occupied separation: $R=$ 16.8 nm;
\item ratio to the orbital radius: $R/a=$ 8.42;
\item shift from one charge at $r_D$, relative to $|\mu|$: $e_D/|\mu|=$ 0.271.
\end{itemize}

Equation \eqref{eq:mu} then places the model's Fermi level 7.31 meV below the isolated donor level, and the mean binding of its electrons relative to that level is 11.0 meV.